# How strong is buoyant mixing in nitrogen at 1 Torr?: a numerical check

```python
"""
Result under test: nitrogen at 1 Torr and 500 K, across 5 cm with a 100 K
difference, has Rayleigh number Ra = g*beta*dT*L^3/(nu*alpha) of about 0.2,
and buoyancy then adds almost nothing to diffusive transport.
Symbols: g gravity, beta thermal expansion, dT wall temperature difference,
L wall distance, nu kinematic viscosity, alpha thermal diffusivity,
Pr = nu/alpha, Nu = wall-averaged heat flux / conductive heat flux,
psi stream function.
Bounds: heated from below, all disturbances decay if Ra < pi^4;
closed cavity heated from the side,
Nu - 1 <= mean(psi^2) <= Ra^2/(4 pi^6), psi in alpha.
The second bound does not cover the local flux or a purged channel, where
the change is of first order in Ra and can be larger, though still small.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvals
from scipy.optimize import minimize_scalar

# Inputs in SI; gas properties are rough values for nitrogen near 500 K
torr = const.atm / 760
pressure, temp, delta_t, length = 1.0 * torr, 500.0, 100.0, 0.05
viscosity, conductivity = 2.6e-5, 0.039
mass = 28.014 * const.atomic_mass
kb, grav = const.k, const.g
property_exponent = 0.7      # rough: viscosity and conductivity ~ T^0.7
vibration_ev = 0.29          # rough vibrational quantum of nitrogen
purge_speed = 1.0            # chosen, m/s
diffusivity_ratio = 3.0      # chosen, alpha / precursor diffusivity
precursor_fraction, mass_ratio = 0.05, 5.0   # chosen


def density(t):
    return pressure * mass / (kb * t)


rho = density(temp)
heat_capacity = 3.5 * kb / mass
nu = viscosity / rho
alpha = conductivity / (rho * heat_capacity)
prandtl = nu / alpha


def rayleigh(t):
    scale = (t / temp) ** (2 * property_exponent)
    return (3.5 * grav * mass * pressure**2 * length**3 * delta_t
            / (kb * t**3 * viscosity * conductivity * scale))


ra = rayleigh(temp)
beta_numeric = -(density(temp + 0.1) - density(temp - 0.1)) / (0.2 * rho)
ra_definition = grav * beta_numeric * delta_t * length**3 / (nu * alpha)
assert abs(ra / ra_definition - 1) < 1e-6
assert 0.15 < ra < 0.25

# Chebyshev differentiation on the unit interval
order = 16
n = order + 1
node = np.cos(np.pi * np.arange(n) / order)
sign = np.r_[2.0, np.ones(order - 1), 2.0] * (-1.0) ** np.arange(n)
gap = node[:, None] - node[None, :] + np.eye(n)
diff = np.outer(sign, 1 / sign) / gap
diff -= np.diag(diff.sum(axis=1))
d1 = 2 * diff
d2 = d1 @ d1
d2_in = d2[1:-1, 1:-1]
inverse_weight = np.zeros(n)
inverse_weight[1:-1] = 1 / (1 - node[1:-1] ** 2)
p2 = diff @ diff
p3 = p2 @ diff
# Fourth derivative with zero value and zero slope at both walls
d4 = (np.diag(1 - node**2) @ p3 @ diff - 8 * np.diag(node) @ p3
      - 12 * p2) @ np.diag(inverse_weight)
d4_in = 16 * d4[1:-1, 1:-1]
eye_in = np.eye(n - 2)
xi = (node + 1) / 2


# Layer heated from below: neutral Rayleigh number and growth rates
def neutral_ra(wave):
    lap = d2_in - wave**2 * eye_in
    bilap = d4_in - 2 * wave**2 * d2_in + wave**4 * eye_in
    operator = -wave**2 * np.linalg.solve(bilap, np.linalg.inv(lap))
    return 1 / np.max(eigvals(operator).real)


def growth(wave, ra_value):
    lap = d2_in - wave**2 * eye_in
    bilap = d4_in - 2 * wave**2 * d2_in + wave**4 * eye_in
    top = prandtl * np.linalg.solve(
        lap, np.hstack([bilap, -wave**2 * ra_value * eye_in]))
    return np.max(eigvals(np.vstack([top, np.hstack([eye_in, lap])])).real)


best = minimize_scalar(neutral_ra, bounds=(2, 4.5), method="bounded")
ra_critical, wave_critical = best.fun, best.x
assert ra_critical > np.pi**4
assert growth(wave_critical, 0.99 * ra_critical) < 0
assert growth(wave_critical, 1.01 * ra_critical) > 0
decay_bound = prandtl * (np.pi**2 - np.sqrt(ra))
for wave in (0.3, 1.0, 2.0, 3.1, 5.0, 8.0):
    assert -growth(wave, ra) >= decay_bound

# Tall slot heated from the side: solve the force balance numerically
slot_numeric = np.linalg.solve(d2_in, -(0.5 - xi[1:-1]))
slot_fit = np.polynomial.Polynomial.fit(xi[1:-1], slot_numeric, 5)
slot_peak = np.max(slot_fit(np.linspace(0, 1, 4001)))
slot_factor = 1 / (72 * np.sqrt(3))
assert abs(slot_peak / slot_factor - 1) < 1e-5
buoyant_speed = ra * alpha / length * slot_factor

# Square closed cavity, hot wall at x=0, insulated ends, inertia included
eye = np.eye(n)
dx, dy = np.kron(d1, eye), np.kron(eye, d1)
laplace = np.kron(d2, eye) + np.kron(eye, d2)
biharmonic = (np.kron(d4_in, eye_in) + np.kron(eye_in, d4_in)
              + 2 * np.kron(d2_in, d2_in))
ix, iy = np.divmod(np.arange(n * n), n)
x_wall = (ix == 0) | (ix == order)
y_wall = (iy == 0) | (iy == order)
inside = ~(x_wall | y_wall)
moments = np.array([0.0 if k % 2 else 1 / (1 - k * k) for k in range(n)])
weights = np.linalg.solve(
    np.polynomial.chebyshev.chebvander(node, order).T, moments)
area = np.outer(weights, weights).ravel()
x_grid = xi[ix]


def scalar_field(psi, ratio):
    """Departure from the linear profile; ratio = alpha / diffusivity."""
    u, v = dy @ psi, -dx @ psi
    matrix = laplace - ratio * (u[:, None] * dx + v[:, None] * dy)
    source = -ratio * u
    matrix[y_wall] = dy[y_wall]
    matrix[x_wall] = np.eye(n * n)[x_wall]
    source[x_wall | y_wall] = 0
    return np.linalg.solve(matrix, source)


def gradient_excess(theta):
    return area @ ((dx @ theta) ** 2 + (dy @ theta) ** 2)


def cavity(drive):
    psi, theta = np.zeros(n * n), np.zeros(n * n)
    for _ in range(100):
        u, v, vort = dy @ psi, -dx @ psi, -laplace @ psi
        inertia = (u * (dx @ vort) + v * (dy @ vort)) / prandtl
        force = drive * (-1 + dx @ theta) - inertia
        new = np.zeros(n * n)
        new[inside] = np.linalg.solve(biharmonic, force[inside])
        change = np.max(abs(new - psi)) / np.max(abs(new))
        psi = new
        theta = scalar_field(psi, 1.0)
        if change < 1e-8:
            return psi, theta
    raise RuntimeError("cavity iteration did not converge")


def check_cavity(drive):
    psi, theta = cavity(drive)
    excess = gradient_excess(theta)
    hot = ix == order            # last Chebyshev node is x = 0
    wall_excess = -weights @ (dx @ theta)[hot]
    vort, v = -laplace @ psi, -dx @ psi
    work = drive * (area @ (v * (0.5 - x_grid + theta)))
    psi_square = area @ psi**2
    # One percent allows for the truncated polynomial basis
    assert abs(wall_excess / excess - 1) < 0.01
    assert abs((area @ vort**2) / work - 1) < 0.01
    assert 0 < excess <= psi_square <= drive**2 / (4 * np.pi**6)
    return excess, psi_square, np.max(abs(v)), psi


excess, psi_square, cavity_peak, _ = check_cavity(ra)
excess_double, _, _, psi_double = check_cavity(2 * ra)
excess_1000, psi_square_1000, _, _ = check_cavity(1000.0)
assert abs(excess_double / excess - 4) < 0.01
assert cavity_peak < ra * slot_factor
heat_bound = ra**2 / (4 * np.pi**6)

# Precursor weight adds to the drive; its slower diffusion raises the effect.
# Summing the two contrasts gives 0.40, but the wall densities differ by 0.424,
# so the drive is about 6% low and the bound from it about 11% low
density_contrast = precursor_fraction * (mass_ratio - 1)
drive_total = ra * (1 + density_contrast / (delta_t / temp))
tracer_bound = (diffusivity_ratio * drive_total) ** 2 / (4 * np.pi**6)
tracer_excess = gradient_excess(scalar_field(psi_double, diffusivity_ratio))
tracer_limit = (diffusivity_ratio * 2 * ra) ** 2 / (4 * np.pi**6)
assert 0 < tracer_excess < tracer_limit
assert tracer_bound < 1e-2

# Thermal creep coefficient from a sum over molecular velocities.
# This is Maxwell's estimate, which ignores the Knudsen layer; kinetic theory
# with a diffuse wall gives a speed about 1.5 times as large
side = np.linspace(-6, 6, 49)
normal = np.linspace(0, 6, 601)
cx, cy, cz = np.meshgrid(side, side, normal, indexing="ij", sparse=True)
c2 = cx**2 + cy**2 + cz**2
gauss = np.exp(-c2) * np.where(cz == 0, 0.5, 1.0)
slip = (np.sum(cz * cx**2 * (c2 - 2.5) * gauss)
        / (2 * np.sum(cz * cx**2 * gauss)))
heat = np.sum(cx**2 * c2 * (c2 - 2.5) * gauss) / np.sum(gauss)
creep_numeric = 15 / 4 * slip / heat
assert abs(creep_numeric - 0.75) < 1e-3
creep_speed = 0.75 * nu * delta_t / (temp * length)
assert creep_speed > buoyant_speed

# Rarefaction and vibrational heat capacity
diameter = np.sqrt(5 / 16 * np.sqrt(mass * kb * temp / np.pi) / viscosity)
free_path = kb * temp / (np.sqrt(2) * np.pi * diameter**2 * pressure)
mean_speed = np.sqrt(8 * kb * temp / (np.pi * mass))
assert abs(free_path / (2 * viscosity / (rho * mean_speed)) - 1) < 0.05
knudsen = free_path / length
assert knudsen < 0.01
z = vibration_ev * const.e / (kb * temp)
vibration_share = z**2 * np.exp(z) / np.expm1(z) ** 2 / 3.5
onset_pressure = np.sqrt(ra_critical / ra) * pressure / torr
ra_hot, ra_cold = rayleigh(temp + 50), rayleigh(temp - 50)
assert ra_cold < 1


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Pressure", pressure / torr, "Torr")
show("Mean temperature", temp, "K")
show("Temperature difference", delta_t, "K")
show("Wall distance", length * 100, "cm")
show("Viscosity (rough input)", viscosity, "Pa s")
show("Thermal conductivity (rough input)", conductivity, "W/(m K)")
show("Density", rho, "kg/m3")
show("Heat capacity, 7/2 k per molecule", heat_capacity, "J/(kg K)", 4)
show("Kinematic viscosity", nu * 1e4, "cm2/s")
show("Thermal diffusivity", alpha * 1e4, "cm2/s")
show("Prandtl number", prandtl)
show("Rayleigh number", ra)
show("Rayleigh number with properties at 450 K", ra_cold)
show("Rayleigh number with properties at 550 K", ra_hot)
show("Energy bound for decay, pi^4", np.pi**4)
show("Computed critical Rayleigh number", ra_critical, "", 5)
show("Critical wave number times L", wave_critical, "", 4)
show("Pressure for onset from below", onset_pressure, "Torr")
show("Longest disturbance decay time (bound)",
     1e3 * length**2 / (alpha * decay_bound), "ms")
show("Slot peak speed factor, 1/(72 sqrt 3)", slot_factor)
show("Buoyant peak speed in tall slot", buoyant_speed * 100, "cm/s")
show("Square cavity peak grid speed",
     cavity_peak * alpha / length * 100, "cm/s", 2)
show("Thermal diffusion time L^2/alpha", length**2 / alpha * 1e3, "ms")
show("Buoyant crossing time L/speed", length / buoyant_speed, "s")
show("Upper bound on wall-averaged Nu-1, closed cavity", heat_bound)
show("Computed Nu-1 in square cavity", excess, "", 2)
show("Computed mean psi^2 in square cavity", psi_square, "", 2)
show("Computed Nu-1 at Ra=1000", excess_1000)
show("Computed mean psi^2 at Ra=1000", psi_square_1000)
show("Purge speed (chosen)", purge_speed * 100, "cm/s")
show("Buoyant speed / purge speed", buoyant_speed / purge_speed)
show("Precursor mole fraction (chosen)", precursor_fraction)
show("Precursor/nitrogen mass ratio (chosen)", mass_ratio)
show("alpha / precursor diffusivity (chosen)", diffusivity_ratio)
show("Density contrast from precursor", density_contrast)
show("Combined buoyancy drive, as Ra (first-order sum)", drive_total)
show("Bound on mean extra precursor transport at this drive", tracer_bound)
show("Computed mean extra precursor transport", tracer_excess, "", 2)
show("Creep coefficient from velocity sum", creep_numeric, "", 4)
show("Thermal creep speed (Maxwell estimate)", creep_speed * 100, "cm/s")
show("Creep speed / buoyant speed", creep_speed / buoyant_speed)
show("Creep speed / purge speed", creep_speed / purge_speed)
show("Creep Peclet number, heat", creep_speed * length / alpha)
show("Creep Peclet number, precursor",
     diffusivity_ratio * creep_speed * length / alpha)
show("Effective molecular diameter", diameter * 1e10, "angstrom")
show("Mean free path", free_path * 1e4, "1e-4 m")
show("Knudsen number", knudsen)
show("Vibrational quantum (rough input)", vibration_ev, "eV")
show("Neglected vibrational heat capacity", 100 * vibration_share, "%", 2)
print("checks complete")
```

Running it gives:

```
Pressure: 1 Torr
Mean temperature: 500 K
Temperature difference: 100 K
Wall distance: 5 cm
Viscosity (rough input): 2.6e-05 Pa s
Thermal conductivity (rough input): 0.039 W/(m K)
Density: 0.000898 kg/m3
Heat capacity, 7/2 k per molecule: 1039 J/(kg K)
Kinematic viscosity: 289 cm2/s
Thermal diffusivity: 418 cm2/s
Prandtl number: 0.693
Rayleigh number: 0.203
Rayleigh number with properties at 450 K: 0.322
Rayleigh number with properties at 550 K: 0.133
Energy bound for decay, pi^4: 97.4
Computed critical Rayleigh number: 1707.8
Critical wave number times L: 3.116
Pressure for onset from below: 91.8 Torr
Longest disturbance decay time (bound): 9.17 ms
Slot peak speed factor, 1/(72 sqrt 3): 0.00802
Buoyant peak speed in tall slot: 0.136 cm/s
Square cavity peak grid speed: 0.065 cm/s
Thermal diffusion time L^2/alpha: 59.8 ms
Buoyant crossing time L/speed: 36.8 s
Upper bound on wall-averaged Nu-1, closed cavity: 1.07e-05
Computed Nu-1 in square cavity: 6e-09
Computed mean psi^2 in square cavity: 1.2e-08
Computed Nu-1 at Ra=1000: 0.118
Computed mean psi^2 at Ra=1000: 0.255
Purge speed (chosen): 100 cm/s
Buoyant speed / purge speed: 0.00136
Precursor mole fraction (chosen): 0.05
Precursor/nitrogen mass ratio (chosen): 5
alpha / precursor diffusivity (chosen): 3
Density contrast from precursor: 0.2
Combined buoyancy drive, as Ra (first-order sum): 0.405
Bound on mean extra precursor transport at this drive: 0.000385
Computed mean extra precursor transport: 2.2e-07
Creep coefficient from velocity sum: 0.75
Thermal creep speed (Maxwell estimate): 8.68 cm/s
Creep speed / buoyant speed: 63.9
Creep speed / purge speed: 0.0868
Creep Peclet number, heat: 0.104
Creep Peclet number, precursor: 0.312
Effective molecular diameter: 3.49 angstrom
Mean free path: 0.959 1e-4 m
Knudsen number: 0.00192
Vibrational quantum (rough input): 0.29 eV
Neglected vibrational heat capacity: 1.5 %
checks complete
```
